# Valence-Band Origin of Polarised Surface Emission from m-Plane InGaN on GaN: a program that tests the result

```python
"""
Result under test: in m-plane InGaN on GaN the valence levels obey
  E_X - E_Y = 2 D5 (exx - eyy)
  delta = E_X - E_Z = Delta1 + (D4+D5) exx + (D4-D5) eyy + D3 ezz
and light emitted along the growth normal has the polarisation
  rho = (I_x - I_z)/(I_x + I_z) = (delta/Omega) tanh(Omega/(2 k T)),
  Omega = sqrt(delta^2 + 4 g^2), g = spin-orbit X-Z coupling with Y eliminated.
Axes: x along a (in plane), y growth normal, z along c (in plane).
Delta1 crystal field; Delta2 = Delta3 = SO spin-orbit parameters;
D1..D6 deformation potentials; A1..A6 valence k.p parameters.
Energies in eV (electron energy), lengths in nm, strain as a pure number.
All material parameters are rough typical values for the alloy.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

KB = sc.k / sc.e
HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m0, eV nm^2
indium, T_room, well = 0.20, 300.0, 3.0
a_gan, a_inn, c_gan, c_inn = 3.189, 3.545, 5.185, 5.703   # angstrom
C11, C12, C13, C33 = 360.0, 140.0, 105.0, 370.0           # GPa
Delta1, SO = 0.015, 0.005
D = (-3.7, 4.5, 8.2, -4.1, -4.0, -5.5)
A = (-7.2, -0.44, 6.7, -3.46, -3.40, -4.9)
m_electron = 0.2

# Angular momentum L = 1 in the Cartesian basis X, Y, Z
L = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[i, j, k], L[i, k, j] = -1j, 1j
Lx, Ly, Lz = L
Lp, Lm = (Lx + 1j * Ly) / np.sqrt(2), (Lx - 1j * Ly) / np.sqrt(2)
I3, I2 = np.eye(3), np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0])


def sym(p, q):
    return (p @ q + q @ p) / 2


def invariant(c, txx, tyy, tzz, txz=0.0):
    """Wurtzite invariant form, linear in a symmetric tensor t (strain or kk)."""
    Lz2 = Lz @ Lz
    return ((c[0] * I3 + c[2] * Lz2) * tzz
            + (c[1] * I3 + c[3] * Lz2) * (txx + tyy)
            - c[4] * (Lp @ Lp + Lm @ Lm) * (txx - tyy)
            - 2 * c[5] * (sym(Lz, Lp) + sym(Lz, Lm)) * txz)


def normal_strain(exx, ezz):
    return -(C12 * exx + C13 * ezz) / C11


def orbital(exx, eyy, ezz, d=D):
    return Delta1 * Lz @ Lz + invariant(d, exx, eyy, ezz)


H_so = SO * (np.kron(Lz, sz) + np.kron(Lx, sx) + np.kron(Ly, sy))


def full(exx, eyy, ezz):
    return np.kron(orbital(exx, eyy, ezz), I2) + H_so


def levels(exx, eyy, ezz, d=D):
    """Closed formulas for E_X, E_Y, E_Z without spin-orbit coupling."""
    ez = d[0] * ezz + d[1] * (exx + eyy)
    mean = ez + Delta1 + d[2] * ezz + d[3] * (exx + eyy)
    return np.array([mean + d[4] * (exx - eyy),
                     mean - d[4] * (exx - eyy), ez])


def splitting(exx, eyy, ezz, d=D):
    return (Delta1 + (d[3] + d[4]) * exx + (d[3] - d[4]) * eyy + d[2] * ezz)


def strength(v, angle):
    """Dipole strength to both electron spins; angle measured from x to z."""
    amp = np.cos(angle) * v[..., 0:2, :] + np.sin(angle) * v[..., 4:6, :]
    return np.sum(abs(amp)**2, axis=-2)


def intensity(H, T, angle):
    E, v = np.linalg.eigh(H)
    return np.sum(np.exp((E - E.max()) / (KB * T)) * strength(v, angle))


def rho_full(H, T):
    ix, iz = intensity(H, T, 0.0), intensity(H, T, np.pi / 2)
    return (ix - iz) / (ix + iz)


def two_level(exx, eyy, ezz):
    ex, ey, ez = levels(exx, eyy, ezz)
    g = SO * (1 - SO / ((ex + ez) / 2 - ey))
    delta = splitting(exx, eyy, ezz)
    return delta, g, np.hypot(delta, 2 * g)


def rho_formula(strain, T):
    delta, g, omega = two_level(*strain)
    return delta / omega * np.tanh(omega / (2 * KB * T))


# Strain state of the example
a_alloy = a_gan + indium * (a_inn - a_gan)
c_alloy = c_gan + indium * (c_inn - c_gan)
exx, ezz = a_gan / a_alloy - 1, c_gan / c_alloy - 1
eyy = normal_strain(exx, ezz)
strain = (exx, eyy, ezz)


def elastic_energy(percent):
    e = np.array([exx, percent / 100, ezz]) * 100
    C = np.array([[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]])
    return 0.5 * e @ C @ e


best = minimize_scalar(elastic_energy, bracket=(-1.0, 4.0), tol=1e-10).x
assert abs(best - 100 * eyy) < 1e-5

# Levels from the operator form against the closed expressions
for s in (strain, (0.004, -0.011, 0.007), (-0.013, 0.002, -0.021)):
    assert np.allclose(np.linalg.eigvalsh(orbital(*s)),
                       np.sort(levels(*s)), atol=1e-12)
    h = np.diag(orbital(*s)).real
    assert abs(h[0] - h[2] - splitting(*s)) < 1e-12
    assert abs(h[0] - h[1] - 2 * D[4] * (s[0] - s[1])) < 1e-12
    d_iso = (D[0], D[1], -2 * D[4], D[4], D[4], D[5])
    h = np.diag(orbital(*s, d=d_iso)).real
    assert abs(h[0] - h[2] - Delta1 - 2 * D[4] * (s[0] - s[2])) < 1e-12

# Spin blocks: X-up, Y-up, Z-down couple only to one another
H = full(*strain)
block, other = [0, 2, 5], [1, 3, 4]
assert np.max(abs(H[np.ix_(block, other)])) < 1e-14
ex, ey, ez = levels(*strain)
expected = np.array([[ex, -1j * SO, SO], [1j * SO, ey, -1j * SO],
                     [SO, 1j * SO, ez]])
assert np.allclose(H[np.ix_(block, block)], expected, atol=1e-13)

# Polarisation law against all six states, including reversed ordering.
# Tolerance: the eliminated Y state carries weight of order (SO/(E_X-E_Y))^2.
worst = 0.0
for trial in np.linspace(-0.030, -0.010, 21):
    s = (exx, normal_strain(exx, trial), trial)
    for T in (10.0, 100.0, 300.0, 400.0):
        worst = max(worst, abs(rho_full(full(*s), T) - rho_formula(s, T)))
assert worst < 2e-3
Ix, Iz = intensity(H, T_room, 0.0), intensity(H, T_room, np.pi / 2)
for angle in (0.3, 0.8, 2.1):
    law = Ix * np.cos(angle)**2 + Iz * np.sin(angle)**2
    assert abs(intensity(H, T_room, angle) - law) < 1e-9

# Strain along c at which the polarisation reverses
ezz_root = brentq(lambda z: rho_full(full(exx, normal_strain(exx, z), z),
                                     T_room), -0.030, -0.010, xtol=1e-13)
dd = D[3] - D[4]
ezz_crit = (-(Delta1 + (D[3] + D[4] - dd * C12 / C11) * exx)
            / (D[2] - dd * C13 / C11))
assert abs(ezz_root - ezz_crit) < 1e-7

# Causes: no strain, and equal compression along a and c
equal = (exx, normal_strain(exx, exx), exx)
rho = rho_full(H, T_room)
rho_none = rho_full(full(0, 0, 0), T_room)
rho_equal = rho_full(full(*equal), T_room)
delta, g, omega = two_level(*strain)
assert delta > 0 and rho > rho_none and rho > rho_equal
assert abs(splitting(*equal) - Delta1) < 0.5 * abs(delta - Delta1)

# Z weight of the upper Kramers pair
E6, v6 = np.linalg.eigh(H)
z_weight = np.mean(strength(v6, np.pi / 2)[-2:])
z_formula = (1 - delta / omega) / 2
assert abs(z_weight - z_formula) < 1e-3

# Hard-wall confinement along y; the mean of k_y vanishes, that of k_y^2 stays
ky2 = (np.pi / well)**2
H_conf = H + np.kron(HB * invariant(A, 0, ky2, 0), I2)
shift_op = np.diag(HB * invariant(A, 0, ky2, 0)).real
shift = (A[3] - A[4]) * HB * ky2
assert abs(shift_op[0] - shift_op[2] - shift) < 1e-12
mass = [-1 / np.diag(invariant(A, *t)).real
        for t in ((1, 0, 0), (0, 1, 0), (0, 0, 1))]


def inplane_average(n, density=None, kmax=4.0):
    """Thermal average over in-plane k; density per nm^2, None = dilute."""
    k = (np.arange(n) + 0.5) * kmax / n
    kx, kz = np.meshgrid(k, k, indexing="ij")
    parts = [np.kron(HB * invariant(A, *t), I2)
             for t in ((1, 0, 0, 0), (0, 0, 1, 0), (0, 0, 0, 1))]
    Hk = (H_conf + (kx**2)[..., None, None] * parts[0]
          + (kz**2)[..., None, None] * parts[1]
          + (kx * kz)[..., None, None] * parts[2])
    E, v = np.linalg.eigh(Hk)
    Ee = HB * (kx**2 + kz**2) / m_electron
    kt, top = KB * T_room, E.max()
    if density is None:
        w = np.exp((E - top) / kt) * np.exp(-Ee / kt)[..., None]
    else:
        cell = 4 * (kmax / n)**2 / (2 * np.pi)**2
        fh = brentq(lambda m: cell * expit((E - m) / kt).sum() - density,
                    top - 1, top + 1)
        fe = brentq(lambda m: 2 * cell * expit((m - Ee) / kt).sum() - density,
                    -1, 2)
        w = expit((E - fh) / kt) * expit((fe - Ee) / kt)[..., None]
    ix = np.sum(w * strength(v, 0.0))
    iz = np.sum(w * strength(v, np.pi / 2))
    return (ix - iz) / (ix + iz)


rho_k = inplane_average(80)
rho_dense = inplane_average(80, 0.1)
assert abs(rho_k - inplane_average(60)) < 2e-3
assert abs(rho_dense - inplane_average(60, 0.1)) < 2e-3
assert rho_k > 0 and rho_dense > 0


def relaxed(fx, fz):
    return splitting(fx * exx, normal_strain(fx * exx, fz * ezz), fz * ezz)


def varied(indices):
    d = [1.1 * q if i in indices else q for i, q in enumerate(D)]
    return splitting(*strain, d=d) - delta


print(f"In fraction {indium:.2f}, well width {well:.1f} nm, T {T_room:.0f} K")
print(f"GaN a, c: {a_gan:.3f}, {c_gan:.3f} angstrom")
print(f"InN a, c: {a_inn:.3f}, {c_inn:.3f} angstrom")
print(f"alloy a, c: {a_alloy:.4f}, {c_alloy:.4f} angstrom")
print(f"C11, C12, C13: {C11:.0f}, {C12:.0f}, {C13:.0f} GPa")
print(f"Delta1, Delta2=Delta3: {1e3*Delta1:.1f}, {1e3*SO:.1f} meV")
print("D1..D6:", ", ".join(f"{q:.1f}" for q in D), "eV")
print("A1..A6:", ", ".join(f"{q:.2f}" for q in A), "(hbar^2/2m0)")
print(f"strain xx, yy, zz: {100*exx:.3f}, {100*eyy:.3f}, {100*ezz:.3f} %")
print(f"normal strain by energy minimisation: {best:.3f} %")
print(f"delta term (D4+D5)exx: {1e3*(D[3]+D[4])*exx:.2f} meV")
print(f"delta term (D4-D5)eyy: {1e3*(D[3]-D[4])*eyy:.2f} meV")
print(f"delta term D3 ezz: {1e3*D[2]*ezz:.2f} meV")
print(f"strain part of delta: {1e3*(delta-Delta1):.2f} meV")
print(f"delta = E_X-E_Z: {1e3*delta:.2f} meV")
print(f"E_X-E_Y: {1e3*(ex-ey):.1f} meV")
print(f"coupling g: {1e3*g:.3f} meV; Omega: {1e3*omega:.2f} meV")
print(f"six-state gap, top to second pair: {1e3*(E6[5]-E6[3]):.2f} meV")
print(f"Z weight of top pair, six-state: {z_weight:.4f}")
print(f"Z weight of top pair, formula: {z_formula:.4f}")
print(f"kT: {1e3*KB*T_room:.2f} meV")
print(f"rho, six-state: {rho:.4f}; formula: {rho_formula(strain,T_room):.4f}")
print(f"I_x/I_z: {Ix/Iz:.3f}; I_x share: {100*Ix/(Ix+Iz):.1f} %")
for T in (10.0, 100.0, 400.0):
    print(f"rho at {T:.0f} K, six-state: {rho_full(H,T):.4f}")
print(f"largest formula error in scan: {worst:.1e}")
print(f"rho without strain: {rho_none:.4f}")
print(f"equal compression: delta {1e3*splitting(*equal):.2f} meV")
print(f"equal compression: rho {rho_equal:.4f}")
print(f"reversal strain zz: {100*ezz_crit:.3f} %")
print(f"reversal strain zz, six-state root: {100*ezz_root:.3f} %")
for name, m in zip("xyz", mass):
    print(f"masses along {name} of X, Y, Z: {m[0]:.3f}, {m[1]:.3f}, {m[2]:.3f} m0")
print(f"confinement change of delta: {1e3*shift:.2f} meV")
print(f"rho with confinement, k=0: {rho_full(H_conf,T_room):.4f}")
print(f"electron mass: {m_electron:.2f} m0")
print(f"rho averaged over in-plane k, dilute: {rho_k:.4f}")
print(f"rho averaged over in-plane k, 1e13 cm^-2: {rho_dense:.4f}")
print(f"delta, 10% relaxed along a: {1e3*relaxed(0.9,1):.2f} meV")
print(f"delta, 10% relaxed along c: {1e3*relaxed(1,0.9):.2f} meV")
for i in (2, 3, 4):
    print(f"delta change, |D{i+1}| up 10%: {1e3*varied([i]):.2f} meV")
print(f"delta change, D3, D4, D5 all up 10%: {1e3*varied([2,3,4]):.2f} meV")
print(f"x/z momentum-strength ratio giving rho=0: {Iz/Ix:.3f}")
print("verified")
```

Output:

```
In fraction 0.20, well width 3.0 nm, T 300 K
GaN a, c: 3.189, 5.185 angstrom
InN a, c: 3.545, 5.703 angstrom
alloy a, c: 3.2602, 5.2886 angstrom
C11, C12, C13: 360, 140, 105 GPa
Delta1, Delta2=Delta3: 15.0, 5.0 meV
D1..D6: -3.7, 4.5, 8.2, -4.1, -4.0, -5.5 eV
A1..A6: -7.20, -0.44, 6.70, -3.46, -3.40, -4.90 (hbar^2/2m0)
strain xx, yy, zz: -2.184, 1.421, -1.959 %
normal strain by energy minimisation: 1.421 %
delta term (D4+D5)exx: 176.90 meV
delta term (D4-D5)eyy: -1.42 meV
delta term D3 ezz: -160.63 meV
strain part of delta: 14.84 meV
delta = E_X-E_Z: 29.84 meV
E_X-E_Y: 288.4 meV
coupling g: 4.909 meV; Omega: 31.42 meV
six-state gap, top to second pair: 31.41 meV
Z weight of top pair, six-state: 0.0251
Z weight of top pair, formula: 0.0250
kT: 25.85 meV
rho, six-state: 0.5152; formula: 0.5153
I_x/I_z: 3.125; I_x share: 75.8 %
rho at 10 K, six-state: 0.9498
rho at 100 K, six-state: 0.9015
rho at 400 K, six-state: 0.4051
largest formula error in scan: 1.8e-04
rho without strain: 0.2775
equal compression: delta 11.33 meV
equal compression: rho 0.2131
reversal strain zz: -2.322 %
reversal strain zz, six-state root: -2.322 %
masses along x of X, Y, Z: 0.137, 2.000, 2.273 m0
masses along y of X, Y, Z: 2.000, 0.137, 2.273 m0
masses along z of X, Y, Z: 2.000, 2.000, 0.139 m0
confinement change of delta: -2.51 meV
rho with confinement, k=0: 0.4792
electron mass: 0.20 m0
rho averaged over in-plane k, dilute: 0.4536
rho averaged over in-plane k, 1e13 cm^-2: 0.3258
delta, 10% relaxed along a: 12.24 meV
delta, 10% relaxed along c: 45.96 meV
delta change, |D3| up 10%: -16.06 meV
delta change, |D4| up 10%: 3.13 meV
delta change, |D5| up 10%: 14.42 meV
delta change, D3, D4, D5 all up 10%: 1.48 meV
x/z momentum-strength ratio giving rho=0: 0.320
verified
```
